# Capture through a neutral metastable state: mean time and dwell-time density

Suppose that the waiting times before an oxide defect captures a hole are averaged, and that the inverse of the average is taken for the rate of the charging step. If the defect must first rearrange into a second neutral form, that reading can be badly wrong. In the example computed below, the charging step alone would take 1.8 ms on average, but a defect starting in its stable form needs 12 ms. The same defect, at the same field and temperature, has a mean neutral dwell of only 6.2 ms in a steady telegraph signal. If the starting form is ignored, the two values could be mistaken for those of two different defects.

## The model and the result

Let 1 be the stable neutral form, $m$ the metastable neutral form and 2 the charged state:

$$1\;\underset{b}{\overset{a}{\rightleftharpoons}}\;m\;\xrightarrow{\;c\;}\;2 .$$

Forms 1 and $m$ carry the same charge, so the drain current is taken not to distinguish them. The rates $a,b,c$ are constant in time, with $a,c>0$ and $b\ge 0$. There is no direct path from 1 to 2. Capture means the first arrival in 2, so later emission cannot affect it.

Define

$$S=a+b+c,\qquad \lambda_\pm=\tfrac12\left[S\pm\sqrt{S^2-4ac}\right],$$

so that $\lambda_++\lambda_-=S$ and $\lambda_+\lambda_-=ac$. For a defect that starts in 1, the mean capture time and the density of capture times are

$$\tau_c=\frac{a+b+c}{ac},\qquad p_1(t)=\frac{ac}{\lambda_+-\lambda_-}\left(e^{-\lambda_-t}-e^{-\lambda_+t}\right).$$

The rates alone do not settle the question, because the neutral defect may already be in $m$ when the clock starts. If this has probability $w$, then

$$p_w(t)=\frac{c\left[(a-w\lambda_-)e^{-\lambda_-t}+(w\lambda_+-a)e^{-\lambda_+t}\right]}{\lambda_+-\lambda_-},\qquad \langle t\rangle_w=\tau_c-\frac wa .$$

## First derivation: probabilities in time

Let $P_1(t)$ and $P_m(t)$ be the probabilities that the defect is still uncharged and in the form named. Gains and losses give

$$\dot P_1=-aP_1+bP_m,\qquad \dot P_m=aP_1-(b+c)P_m,$$

with $P_1(0)=1-w$ and $P_m(0)=w$. Adding them shows that the survival probability $G=P_1+P_m$ obeys $\dot G=-cP_m$. The capture density is therefore $p_w=-\dot G=cP_m$.

**The density.** Differentiate the second equation and insert the first:

$$\ddot P_m=-a(aP_1)+abP_m-(b+c)\dot P_m .$$

The second equation also says $aP_1=\dot P_m+(b+c)P_m$. Substitution cancels the terms in $ab$ and leaves

$$\ddot P_m+S\dot P_m+ac\,P_m=0 .$$

A trial solution $e^{-\lambda t}$ requires $\lambda^2-S\lambda+ac=0$, whose roots are $\lambda_\pm$. The discriminant is

$$S^2-4ac=(a-c)^2+b^2+2b(a+c)\ge0,$$

so the roots are real and the probabilities do not oscillate. Both roots are positive because their sum and product are.

For distinct roots write $P_m=Ae^{-\lambda_-t}+Be^{-\lambda_+t}$. The initial value and slope give

$$A+B=w,\qquad -\lambda_-A-\lambda_+B=a(1-w)-(b+c)w=a-Sw .$$

Adding $\lambda_+$ times the first condition to the second, and using $S-\lambda_+=\lambda_-$, gives $(\lambda_+-\lambda_-)A=a-w\lambda_-$. Adding $\lambda_-$ times the first instead gives $(\lambda_+-\lambda_-)B=w\lambda_+-a$. Multiplication of $P_m$ by $c$ yields $p_w$.

**The mean.** Since $p_w=-\dot G$, integration by parts gives $\langle t\rangle_w=\int_0^\infty G\,dt$; the boundary term vanishes because $G$ decays exponentially. Let $I_1$ and $I_m$ be the time integrals of $P_1$ and $P_m$. Integrating $\dot G=-cP_m$ gives $-1=-cI_m$, so $I_m=1/c$. Integrating the equation for $P_1$ gives

$$-(1-w)=-aI_1+\frac bc\quad\Rightarrow\quad I_1=\frac{1-w}{a}+\frac{b}{ac}.$$

Their sum is

$$\langle t\rangle_w=\frac1a+\frac1c+\frac b{ac}-\frac wa=\tau_c-\frac wa .$$

**The shape.** The capture rate of a defect known to have survived until $t$ is the hazard $h=cP_m/G$. With $r=P_m/G$ and $-\dot G/G=cr$,

$$\dot r=\frac{\dot P_m}{G}+cr^2=a(1-r)-(b+c)r+cr^2=a-Sr+cr^2 .$$

Multiplying by $c$ gives a closed equation:

$$\dot h=h^2-Sh+ac=(h-\lambda_-)(h-\lambda_+),\qquad h(0)=wc .$$

For $b>0$ the right side at $h=c$ equals $-bc$, so $\lambda_-<c<\lambda_+$. Every allowed starting value $wc$ therefore lies below $\lambda_+$, and the hazard moves monotonically to $\lambda_-$. It rises if $wc<\lambda_-$ and falls if $wc>\lambda_-$. If $w=\lambda_-/c=a/\lambda_+$ it stays constant, and the density is a single exponential despite the hidden state.

## Second derivation: counting histories

Now follow one defect. From 1 it waits an exponentially distributed time of mean $1/a$ and enters $m$. There it stays for a mean time $1/(b+c)$. It then becomes charged with probability $c/(b+c)$, or returns to 1 and starts afresh.

**The mean.** Let $N$ be the mean number of visits to $m$. One visit is certain, and with probability $b/(b+c)$ the count starts again:

$$N=1+\frac{b}{b+c}N\quad\Rightarrow\quad N=\frac{b+c}{c}.$$

Each visit belongs to a cycle of mean length $1/a+1/(b+c)$, hence

$$\tau_c=\frac{b+c}{c}\left(\frac1a+\frac1{b+c}\right)=\frac{b+c}{ac}+\frac1c=\frac{a+b+c}{ac}.$$

A defect that starts in $m$ omits the first wait in 1, so its mean is shorter by $1/a$. Averaging over the two starts gives $\tau_c-w/a$ again.

**The density.** The density of a sum of independent waits is a convolution, and its Laplace transform is a product. A wait in 1 contributes $a/(s+a)$. A stay in $m$ contributes $b/(s+b+c)$ if it ends in return and $c/(s+b+c)$ if it ends in capture. Summing over the number $n$ of returns,

$$\tilde p_1(s)=\sum_{n=0}^{\infty}\left[\frac{ab}{(s+a)(s+b+c)}\right]^n\frac{ac}{(s+a)(s+b+c)}=\frac{ac}{(s+a)(s+b+c)-ab}.$$

The series converges for $s\ge0$ because its ratio is then below one. The denominator is $s^2+Ss+ac=(s+\lambda_+)(s+\lambda_-)$, so

$$\tilde p_1(s)=\frac{\lambda_+}{s+\lambda_+}\,\frac{\lambda_-}{s+\lambda_-}.$$

All the returns together thus have the same statistics as two successive irreversible delays with rates $\lambda_+$ and $\lambda_-$. Their convolution is

$$p_1(t)=\lambda_+\lambda_-e^{-\lambda_-t}\int_0^t e^{-(\lambda_+-\lambda_-)u}\,du=\frac{ac}{\lambda_+-\lambda_-}\left(e^{-\lambda_-t}-e^{-\lambda_+t}\right).$$

For a start in $m$ the first factor $a/(s+a)$ is absent, so $\tilde p_m=(1+s/a)\tilde p_1$. The mixture is

$$\tilde p_w=(1-w)\tilde p_1+w\tilde p_m=\left(1+\frac{ws}{a}\right)\tilde p_1 .$$

Because $p_1(0)=0$, the factor $s$ means a time derivative, and $p_w=p_1+(w/a)\dot p_1$. Carrying out the derivative reproduces the first derivation's density.

**The width.** The second derivative of $\ln\tilde p_w$ at $s=0$ is the variance:

$$\sigma_w^2=\frac1{\lambda_+^2}+\frac1{\lambda_-^2}-\frac{w^2}{a^2}=\frac{S^2-2ac}{(ac)^2}-\frac{w^2}{a^2}.$$

Dividing by the squared mean gives the relative variance, which is 1 for an exponential density:

$$\frac{\sigma_0^2}{\langle t\rangle_0^2}=1-\frac{2ac}{S^2},\qquad \frac{\sigma_1^2}{\langle t\rangle_1^2}=1+\frac{2bc}{(a+b)^2}.$$

The first lies between 1/2 and 1, since $S^2\ge4ac$. The second follows from $S^2-c^2-(a+b)^2=2c(a+b)$.

## What each derivation assumes

Both derivations assume that a defect returning to 1 keeps no memory, and that direct charging is absent.

The first uses a rate equation at every instant. The balance equations remain valid if the gate voltage makes $a,b,c$ vary in time, but the constant-coefficient solution does not. The second uses independent cycles. Its mean survives when the waits are not exponential: if the mean stays are $\tau_1$ and $\tau_m$, and each visit ends in capture with probability $r$, then $T=\tau_1+\tau_m+(1-r)T$, so $T=(\tau_1+\tau_m)/r$. The two-exponential density was derived for exponential waits and is in general lost without them.

A direct rate $d$ from 1 to 2 breaks the shared assumption. The mean times $T_1,T_m$ from the two starts then obey $(a+d)T_1=1+aT_m$ and $(b+c)T_m=1+bT_1$. Eliminating $T_m$ gives

$$T_1=\frac{S}{ac+d(b+c)} .$$

## Limits and the choice of start

If $c$ becomes very large, $\tau_c\to1/a$: the rearrangement sets the pace. If $c\ll a+b$, then $\tau_c\approx(a+b)/(ac)$, because 1 and $m$ equilibrate and only the fraction $a/(a+b)$ can be charged. If $b=0$ and $a=c$, the two roots coincide and the convolution integral becomes $t$, giving $p_1=a^2te^{-at}$.

For a start in 1 the density begins at zero with slope $ac$. Setting $\dot p_1=0$ gives a maximum at $t=\ln(\lambda_+/\lambda_-)/(\lambda_+-\lambda_-)$. This delay is the mark of a hidden step, but in the two protocols considered next the defect does not always start in 1.

In a steady telegraph signal each neutral dwell begins with an emission. At equilibrium, microscopic reversibility forbids emission from 2 to 1 if direct capture from 1 to 2 is absent. Emission therefore leads to $m$, and $w=1$. For $b>0$ the hazard then falls from $c$ to $\lambda_-$. The mean also follows from occupations: in the steady state $aP_1=bP_m$, and neutral time per capture is $(P_1+P_m)/(cP_m)=(a+b)/(ac)$.

In a step experiment the defect may first rest at a bias where capture is negligible. If $a$ and $b$ are the same before and after the step, then $w=a/(a+b)$. The hazard starts at $h_0=ac/(a+b)$, where

$$\dot h=h_0^2-Sh_0+ac=-\frac{abc^2}{(a+b)^2}<0\qquad(b>0).$$

It falls here too. Under these conditions the delayed maximum is not seen; a rising hazard needs a preparation with $w<a/\lambda_+$. A delayed maximum needs the stricter condition $w<a/S$, because the initial slope of the density is $c(a-Sw)$.

## A hole trap in a silicon transistor

Take a p-channel transistor at 398.15 K ($k_BT=0.03431$ eV) with a 2.5 nm SiO2 layer, an oxide field $F=5$ MV/cm and a trap at depth $x=0.6$ nm. The parameters are round values chosen for illustration. The rearrangement barriers are 0.85 eV from 1 and 0.82 eV from $m$, with attempt frequency $10^{13}$ Hz:

$$a=10^{13}e^{-0.85/0.03431}\ \mathrm{s^{-1}}=174\ \mathrm{s^{-1}},\qquad b=417\ \mathrm{s^{-1}} .$$

For the charging rate I use

$$c=\sigma N f\,\Theta\,e^{-E_b/k_BT},\qquad E_b=\frac{(\Lambda+\Delta)^2}{4\Lambda}.$$

Here $\sigma=10^{-15}$ cm² is an effective cross-section and $N=\epsilon_{ox}F/q=1.08\times10^{13}$ cm⁻² is the hole density, with relative permittivity 3.9 for the oxide. In silicon (11.7) the mean field in the hole layer is $F_w=qN/(2\epsilon_{Si})=0.833$ MV/cm. For a hole mass $m_h$ of 0.30 electron masses, the lowest level of a triangular well is

$$E_s=2.338\left(\frac{\hbar^2q^2F_w^2}{2m_h}\right)^{1/3}=0.224\ \mathrm{eV},$$

and its bounce frequency is $f=qF_w/(2\sqrt{2m_hE_s})=4.76\times10^{13}$ Hz. The semiclassical transparency $\Theta=3.72\times10^{-4}$ is that of a barrier falling linearly from $4.5-0.224$ eV by $qFx=0.30$ eV, for a tunnelling mass of 0.40 electron masses. Here 4.5 eV is the barrier for a hole at the silicon valence-band edge.

The barrier $E_b$ is the crossing height of two equal parabolas with reorganization energy $\Lambda=1.80$ eV. The energy change $\Delta$ on capture is taken as 0.50 eV for a hole at the silicon valence-band edge without a field. The field lowers it by $qFx=0.30$ eV, and the hole also gives up its subband energy $E_s$. Hence $\Delta=0.50-0.30-0.224=-0.024$ eV, so $E_b=0.438$ eV and $c=546$ s⁻¹.

Thus $S=1137$ s⁻¹ and $ac=9.50\times10^4$ s⁻², which give $\lambda_-=90.8$ s⁻¹ and $\lambda_+=1046$ s⁻¹. The mean from 1 is $1137/(9.50\times10^4)$ s $=12.0$ ms, with 1.76 visits to $m$ on average.

| Start | $w$ | Mean (ms) | Relative variance |
|---|---:|---:|---:|
| Form 1 | 0 | 12.0 | 0.85 |
| Rested neutral | 0.29 | 10.3 | 1.13 |
| Form $m$ | 1 | 6.2 | 2.30 |

From 1 the density peaks at 2.6 ms. At 1 ms it is 56 s⁻¹, against 77 s⁻¹ for an exponential of the same mean. From $m$ it starts at 546 s⁻¹ and has dropped to 33 s⁻¹ at 5 ms. A recorder that misses dwells below 0.1 ms loses 5% of those starting in $m$, but only 0.05% of those starting in 1.

At fixed temperature, fields of 3, 5 and 7 MV/cm give means from 1 of 274, 12.0 and 6.0 ms. The limit for large $c$ is $1/a=5.7$ ms. The flattening occurs because only $c$ depends on field in this model. At 298 K and 5 MV/cm the mean is 24 s, nearly all of it the first wait, since $1/a=23$ s.

## How far the numbers can be trusted

Oxide defects in real small transistors have capture times spread over many decades, so 12 ms describes this parameter set and not a typical trap. The energy separation of 0.03 eV was chosen small so that both neutral forms matter. The mean is sensitive to the assumed energies: raising both rearrangement barriers by only 0.05 eV makes it 2.6 times as long. The field is high, about half a rough breakdown field of 10 MV/cm.

Real devices break several assumptions. The following changes of the 12 ms mean were computed one at a time:

- Silicon's valence band is anisotropic. Using a hole mass of 0.50 instead of 0.30 lengthens the mean by 54%.
- The formula for $c$ places every hole at the bottom of the lowest subband. Including the energy of motion along the interface, with Fermi occupation, multiplies $c$ by 3.1 and shortens the mean by 35%. Including the higher subbands of the same triangular well as well raises these figures to 3.5 and 37%. These values take 0.30 also for the in-plane density-of-states mass; with 0.5 or 1.0 there, the one-subband factor is 2.5 or 2.2 and the shortening 31% or 28%.
- The holes' own charge bends the well. Solving for the well and its lowest level together, with all holes placed in that level, gives $E_s=0.30$ eV instead of 0.224 eV and shortens the mean by about a third. This filling is only a rough guide, because its Fermi level, 0.39 eV, lies above the top of the well, 0.34 eV. If a depletion charge of $10^{12}$ cm⁻² closes the well and all subbands are filled thermally, the lowest level lies at 0.31 eV and holds 88% of the holes. Taken together with the in-plane energy, this multiplies $c$ by about 9 and shortens the mean by 46%.
- A quantum line shape with one vibration of 0.041 eV, its discrete peaks replaced by a smooth curve through them, used instead of the classical one, multiplies $c$ by 1.5 and shortens it by 18%.
- A depletion charge of $10^{12}$ cm⁻², at the same oxide field, shortens it by 8%.
- A dipole of 0.01 $e$ nm at the rearrangement saddle, oriented to lower both barriers, shortens it by 7%.
- A temperature higher by 1 K shortens it by 5%.
- Atomic tunnelling through a parabolic rearrangement barrier shortens it by 3% if the barrier frequency equals the attempt frequency of $10^{13}$ Hz, and by 11% if it is twice that.

The mean from 1 cannot fall below $1/a$ when $c$ grows, which cushions these changes. The telegraph dwell $(a+b)/(ac)$ has no such floor and is inversely proportional to $c$: a factor of 3.1 in $c$ cuts 6.2 ms to 2.0 ms.

Tunnelling to the gate has a transparency $3\times10^{-7}$ of that to the channel; this ratio leaves out the densities of states. A direct path from 1 to 2 need not be fast to matter: $d=ac/[9(b+c)]=11$ s⁻¹ would shorten the mean by 10%. If charging from 1 had the same reorganization energy as charging from $m$, the formula for $c$, with $\Delta$ larger by 0.03 eV, would give $d\approx350$ s⁻¹ and a mean of only 2.6 ms. The example therefore assumes a much larger reorganization energy from 1; about 2.3 eV is needed to keep the change near 10%. Random dopants and neighbouring charged traps, which make the local hole density uneven or variable, have not been sized.
